# Orbital degeneracy and the spin-crossover temperature of manganocene

## Problem

As an isolated molecule, manganocene, Mn(C₅H₅)₂, holds a Mn²⁺ ion with five d electrons between two parallel rings. The ring field splits the d orbitals by their angular momentum $m$ about the ring axis: the pair $e_{2g}$ has $m=\pm2$, the single orbital $a_{1g}$ has $m=0$, and the pair $e_{1g}$, highest in energy, has $m=\pm1$. Two terms compete:

- the low-spin doublet ${}^2E_{2g}$, configuration $e_{2g}^3a_{1g}^2$, spin $S=1/2$;
- the high-spin sextet ${}^6A_{1g}$, configuration $e_{2g}^2a_{1g}^1e_{1g}^2$, spin $S=5/2$.

The conversion from doublet to sextet has a molar enthalpy $\Delta H=15.0$ kJ/mol and a non-electronic entropy $S_r=45.0$ J/(mol K), which collects vibrations and surroundings. These are round values chosen to put the crossover near room temperature; they are not fitted to a particular compound. The molecules are independent, no other terms are populated, and the crossover temperature $T_{1/2}$ is the temperature at which half of them are high-spin.

(a) Find the electronic entropy change when the orbital degeneracy of the doublet is retained, and when it is quenched.

(b) Find $T_{1/2}$ in both cases, and a formula for the shift, with $\Delta H$ and $S_r$ held fixed.

(c) What fraction is high-spin at the quenched crossover temperature if the degeneracy is in fact retained? What are the two fractions at 350 K, a rough source temperature for a volatile precursor?

(d) What would follow if the electronic entropy were the whole entropy change?

"Retained" means that any splitting of the doublet term is far below $k_BT$. "Quenched" means that it is far above $k_BT$, so that one spin pair is populated.

## Hints

1. Count states, not orbitals. In how many ways can three electrons occupy the $e_{2g}$ pair?
2. States of equal energy have equal Boltzmann probabilities. Put these into $S=-R\sum_ip_i\ln p_i$.
3. At $T_{1/2}$ the Gibbs energy change is zero.
4. For the shift, subtract the reciprocals of the two temperatures; $S_r$ then cancels.
5. For (c), ask what happens to the equilibrium constant when the number of low-spin states doubles.

## Full solution

### (a) Electronic entropy

Three electrons in the $e_{2g}$ pair leave one vacancy among four spin orbitals: $m=+2$ or $-2$, spin up or down. The $a_{1g}$ orbital is full and adds no choice. The doublet term therefore has

$$g_L=2\ (\text{spin})\times2\ (\text{orbital})=4$$

states. If a perturbation separates them into two widely spaced pairs, the lower pair alone is populated and $g_L=2$. A pair survives because the number of electrons is odd: without a magnetic field, time-reversal symmetry forbids splitting it further.

In the sextet each of the five d orbitals holds one electron and all spins are parallel. There is one way to arrange this in space, so the spin alone contributes:

$$g_H=2S+1=2\cdot\tfrac52+1=6.$$

These counts survive electron repulsion, which mixes configurations. Diagonalizing the Hamiltonian of all 252 states of five d electrons, with Racah parameters $B=560$ and $C=2400$ cm⁻¹ and $a_{1g}$ placed 4000 cm⁻¹ above $e_{2g}$, gives a sixfold ground level when $e_{1g}$ lies at 8000 cm⁻¹ and a fourfold one when it lies at 32000 cm⁻¹. These are round model parameters. They establish the degeneracies of the two terms, not the spectrum of manganocene. Which doublet is lowest depends on the parameters. With $B=400$ cm⁻¹, $C/B$ unchanged and $e_{1g}$ at 32000 cm⁻¹, the ${}^2A_{1g}$ term ($e_{2g}^4a_{1g}^1$) lies only about 700 cm⁻¹ above ${}^2E_{2g}$ when $a_{1g}$ is at 7000 cm⁻¹, and it becomes the twofold ground level when $a_{1g}$ is at 9000 cm⁻¹. That no other term is populated is an assumption of the problem.

With $g$ states of equal energy, $p_i=1/g$, and

$$S_{el}=-R\sum_{i=1}^{g}\frac1g\ln\frac1g=-R\,g\cdot\frac1g\,(-\ln g)=R\ln g.$$

Final minus initial state then gives $\Delta S_{el}=R\ln6-R\ln g_L=R\ln(6/g_L)$, so that, with $R=8.3145$ J/(mol K),

$$\Delta S_{el}^{\,r}=R\ln\tfrac64=R\ln\tfrac32=3.371\ \text{J/(mol K)},$$

$$\Delta S_{el}^{\,q}=R\ln\tfrac62=R\ln3=9.134\ \text{J/(mol K)}.$$

The labels $r$ and $q$ stand for retained and quenched. The difference is

$$R\ln3-R\ln\tfrac32=R\ln2=5.763\ \text{J/(mol K)}.$$

Quenching takes entropy from the initial state, so the entropy gained on conversion becomes larger.

### (b) Crossover temperature and its shift

The Gibbs energy change is

$$\Delta G=\Delta H-T(S_r+\Delta S_{el}).$$

The ratio of high-spin to low-spin molecules is $K=e^{-\Delta G/RT}$. Equal populations mean $K=1$, hence $\Delta G=0$ and

$$T_{1/2}=\frac{\Delta H}{S_r+R\ln(6/g_L)}.$$

This is a crossover from doublet to sextet on heating if $\Delta H>0$ and the denominator is positive. The numbers are

$$T_r=\frac{15000}{45.0+3.371}=\frac{15000}{48.371}=310.1\ \text{K},$$

$$T_q=\frac{15000}{45.0+9.134}=\frac{15000}{54.134}=277.1\ \text{K}.$$

For the shift, write the two conditions as reciprocals:

$$\frac1{T_q}=\frac{S_r+R\ln3}{\Delta H},\qquad \frac1{T_r}=\frac{S_r+R\ln(3/2)}{\Delta H}.$$

Subtracting removes $S_r$:

$$\frac1{T_q}-\frac1{T_r}=\frac{R\ln2}{\Delta H}.$$

The left side equals $(T_r-T_q)/(T_qT_r)$. Multiplying by $-T_qT_r$ gives

$$T_q-T_r=-\frac{T_qT_r\,R\ln2}{\Delta H}.$$

Here this is

$$-\frac{277.1\times310.1\times5.763}{15000}\ \text{K}=-33.0\ \text{K}.$$

Dividing the formula by $T_r$ and inserting $T_q/\Delta H=1/(S_r+R\ln3)$ gives the relative shift

$$\frac{T_q-T_r}{T_r}=-\frac{R\ln2}{S_r+R\ln3}=-\frac{5.763}{54.134}=-10.6\,\%.$$

The enthalpy has dropped out: it sets the temperature scale, while the entropies set the fractional shift. If $S_r$ is much larger than $R\ln3$, both temperatures approach $\Delta H/S_r$ and the shift approaches $-R\ln2\,\Delta H/S_r^2$. A large non-electronic entropy thus makes the crossover less sensitive to the electronic degeneracy.

### (c) High-spin fractions

The high-spin fraction is $\gamma=K/(1+K)$, where

$$K=\frac6{g_L}\,e^{S_r/R}\,e^{-\Delta H/RT}.$$

At $T_q$, $K=1$ for $g_L=2$. With $g_L=4$ at the same temperature $K$ is halved, so

$$\gamma=\frac{1/2}{1+1/2}=\frac13.$$

This fraction does not depend on $\Delta H$ or $S_r$. Two extra low-spin states hold the balance back until the temperature rises by another 33 K.

At 350 K with the degeneracy retained,

$$\ln K=\frac{350\times48.371-15000}{8.3145\times350}=0.663,\qquad K=1.94,$$

and $\gamma=1.94/2.94=0.660$. Quenching doubles $K$ to 3.88, which gives $\gamma=3.88/4.88=0.795$. The electronic factor of two therefore changes the high-spin share from about two thirds to about four fifths.

### (d) Electronic entropy alone

Setting $S_r=0$ gives

$$T_r=\frac{\Delta H}{R\ln(3/2)}\approx4450\ \text{K},\qquad T_q=\frac{\Delta H}{R\ln3}\approx1640\ \text{K}.$$

Their ratio is $\ln(3/2)/\ln3=0.369$ for any positive $\Delta H$. The molecule would not survive either temperature. With this enthalpy, a crossover near room temperature needs the non-electronic entropy. In the sextet two electrons occupy $e_{1g}$ orbitals, which are antibonding between metal and rings. The metal–ring bonds are longer and softer, and softer vibrations have more entropy.

### How far the fixed quantities can be trusted

Both $\Delta H$ and $S_r$ vary with temperature. To size this, let nine effective metal–ring modes carry the whole of $S_r$. Nine is the number of relative motions of three rigid bodies, two rings and one atom: $6+6+3$ coordinates less six for the motion of the whole molecule. Give each mode 350 cm⁻¹ in the doublet. Harmonic vibrations then yield 45.0 J/(mol K) at 310.1 K if each has 177.9 cm⁻¹ in the sextet. With $\Delta H$ set to 15.0 kJ/mol at that same temperature, the quenched crossover comes at 276.7 K and the shift is $-33.4$ K. The variation matters by 0.4 K in this model.

The six sextet states are also not quite degenerate. For an assumed zero-field parameter $D=1.0$ cm⁻¹, with energies $DM_S^2$, the sextet loses $5.6\times10^{-4}$ J/(mol K) of entropy at 310.1 K, which is negligible beside 3.371 J/(mol K).

The splitting of the doublet is another matter, and the variations take it up.

## Variation 1: a finite splitting at fixed enthalpy

**Question.** Spin–orbit coupling splits the ${}^2E_{2g}$ term. Estimate the splitting for a rough coupling constant $\zeta=300$ cm⁻¹, and find $T_{1/2}$ if the enthalpy change at the crossover is still 15.0 kJ/mol.

**The splitting.** The coupling is $\zeta\sum_i\mathbf l_i\cdot\mathbf s_i$, with angular momenta in units of $\hbar$. Its parts that flip a spin also change $m$ by one. They lead out of the $e_{2g}$ pair and do not contribute at first order, which leaves $\zeta\sum_i m_is_{z,i}$. Take two electrons in $m=+2$ and one in $m=-2$. The first two cancel, because their spins are opposite. The third contributes

$$\zeta(-2)(+\tfrac12)=-\zeta\ \text{(spin up)},\qquad \zeta(-2)(-\tfrac12)=+\zeta\ \text{(spin down)}.$$

Reversing all orbital and spin momenta gives the partner of each state at the same energy. The term thus splits into two pairs separated by $\Delta=2\zeta=600$ cm⁻¹. The diagonalization described in (a), with $e_{1g}$ at 32000 cm⁻¹ and the full coupling included, gives 600.6 cm⁻¹, or 7.18 kJ/mol.

A low-symmetry distortion can do the same. Suppose that it would split the $e_{2g}$ orbitals by $\delta$. It couples $m=+2$ to $m=-2$ with an element of magnitude $\delta/2$ and leaves the spin alone. For each spin direction the energies are the eigenvalues of a two-by-two matrix with diagonal elements $\mp\zeta$ and off-diagonal elements of magnitude $\delta/2$, namely $\pm\sqrt{\zeta^2+\delta^2/4}$. Hence

$$\Delta=\sqrt{(2\zeta)^2+\delta^2}.$$

For $\delta=600$ cm⁻¹ this gives 848.5 cm⁻¹, against 844.9 cm⁻¹ from the diagonalization. The two causes differ in character. Spin–orbit coupling alone leaves the lower pair with orbital angular momentum $\pm2\hbar$ along the axis. Distortion alone mixes $m=\pm2$ equally and leaves none. Removing the degeneracy is therefore not the same as removing the orbital angular momentum.

**The entropy.** Let $x=\Delta/k_BT$ and measure energy from the lower pair. The partition function is $Z=2+2e^{-x}$, and the mean energy per mole is

$$U=RT\,x\,\frac{2e^{-x}}{2+2e^{-x}}=\frac{RT\,x}{e^x+1}.$$

From $S=R\ln Z+U/T$,

$$S_L=R\left[\ln2+\ln(1+e^{-x})+\frac{x}{e^x+1}\right].$$

For small $x$ the last two terms are $\ln2-x/2+x^2/8$ and $x/2-x^2/4$, up to higher powers, so $S_L\approx R(\ln4-x^2/8)$. For large $x$ they vanish and $S_L\to R\ln2$. In between, the derivative is

$$\frac{dS_L}{dx}=R\left[-\frac1{e^x+1}+\frac1{e^x+1}-\frac{xe^x}{(e^x+1)^2}\right]=-\frac{R\,xe^x}{(e^x+1)^2}<0,$$

so the entropy falls steadily from one limit to the other.

**The crossover.** The condition is now

$$T_{1/2}=\frac{\Delta H}{S_r+R\ln6-S_L(T_{1/2})},$$

to be solved for $T_{1/2}$. Its solution is 285.3 K. To confirm it, $RT=2.372$ kJ/mol gives $x=7.18/2.372=3.03$ and $S_L=7.32$ J/(mol K). With $R\ln6=14.90$ J/(mol K), the right side is $15000/(45.0+14.90-7.32)=285.3$ K.

The shift from the retained limit is $-24.8$ K, three quarters of the full 33.0 K. For this splitting the doublet belongs to neither limit, though it lies nearer the quenched one.

## Variation 2: a splitting about a fixed mean energy

**Question.** Start from the degenerate doublet with $T_{1/2}=310.1$ K. Turn on the same spin–orbit splitting with the mean energy of the four states held fixed. Does the crossover temperature fall again?

**Solution.** The two pairs now lie at $-\Delta/2$ and $+\Delta/2$ about the old level. Their partition function is

$$Z=2e^{x/2}+2e^{-x/2}=4\cosh(x/2),$$

and the electronic Gibbs energy of the doublet is $-RT\ln[4\cosh(x/2)]$. That of the sextet is $-RT\ln6$. With $\Delta H_0=15.0$ kJ/mol now denoting the enthalpy change before splitting, equal populations require

$$0=\Delta H_0-TS_r-RT\ln6+RT\ln4+RT\ln\cosh(x/2).$$

Combining $\ln6-\ln4=\ln(3/2)$ and solving for the explicit factor $T$ gives

$$T_{1/2}=\frac{\Delta H_0+RT_{1/2}\ln\cosh(x/2)}{S_r+R\ln(3/2)}.$$

Since $\cosh(x/2)>1$ for any splitting, the crossover temperature rises. The solution is 347.7 K, a shift of $+37.6$ K. To confirm it, $RT=2.891$ kJ/mol and $\Delta/2=3.59$ kJ/mol give $x/2=1.242$ and $RT\ln\cosh(x/2)=1.82$ kJ/mol, and $16.82/0.048371=347.7$ K.

The sign has changed because a different quantity is held fixed. Splitting reduces the entropy of the doublet, which favours the sextet, but it also lowers the mean thermal energy of the doublet by $(\Delta/2)\tanh(x/2)=3.04$ kJ/mol. The actual enthalpy change at the crossover is therefore 18.04 kJ/mol. In this comparison the energy effect outweighs the entropy effect.

The fixed-enthalpy result applies when $\Delta H$ and $S_r$ are each known independently and the question is which degeneracy to combine with them. A fit to measured populations gives the total entropy and hence $T_{1/2}$ itself; the assumed degeneracy then changes only how that entropy is divided between the electronic part and $S_r$. If a coupling is added to a calculation that lacked it, the enthalpy has to be recomputed as well.

**The real case.** Alkyl-substituted manganocenes do show doublet–sextet equilibria in solution, and volatile manganocenes serve as precursors for manganese-containing films. The parameters used here are round values meant to illustrate the former, not data for a particular compound. A precursor source holds a neat liquid or solid and its vapour, where $\Delta H$ and $S_r$ differ from their solution values, so the fractions at 350 K show sensitivity and do not predict the state of a given source. The estimated spin–orbit splitting does not fit the assumption of a purely retained or purely quenched degeneracy: at fixed enthalpy, it moves the crossover 24.8 K below the first limit and leaves it 8.2 K above the second. Covalency reduces $\zeta$ and, at fixed enthalpy, would move the result back towards the retained limit, but only as far as a distortion allows: with $\delta=600$ cm⁻¹ the crossover rises from 280 K at $\zeta=300$ cm⁻¹ to no more than about 286 K as $\zeta$ vanishes. Cooperative interactions in a solid, temperature-dependent solvation and coupled electronic–vibrational levels are left out. The computed values are collected in the numerical output below.

## Table of computed values

```
Racah B, C: 560, 2400 cm^-1
orbital a1g above e2g: 4000 cm^-1
orbital e1g, weak and strong: 8000, 32000 cm^-1
number of d5 states: 252
ground degeneracy, weak field: 6
ground degeneracy, strong field: 4
next level, strong field: 6526 cm^-1
ground degeneracy with spin-orbit: 2
spin-orbit zeta: 300 cm^-1
splitting by spin-orbit: 600.6 cm^-1
first-order value 2 zeta: 600.0 cm^-1
distortion delta: 600 cm^-1
splitting by distortion: 594.4 cm^-1
splitting by both: 844.9 cm^-1
first-order value, both: 848.5 cm^-1
|Lz| in ground pair, spin-orbit only: 2.000 hbar
|Lz| in ground pair, distortion only: 0.000 hbar
gas constant R: 8.3145 J/(mol K)
dS_el, degeneracy retained: 3.371 J/(mol K)
dS_el, degeneracy quenched: 9.134 J/(mol K)
difference R ln2: 5.763 J/(mol K)
enthalpy dH: 15.0 kJ/mol
non-electronic entropy: 45.0 J/(mol K)
total entropy, retained: 48.371 J/(mol K)
total entropy, quenched: 54.134 J/(mol K)
T_half, retained: 310.1 K
T_half, quenched: 277.1 K
shift on quenching: -33.0 K
relative shift: -10.6 %
HS fraction of retained model at T_q: 0.3333
source temperature: 350 K
HS fraction there, retained: 0.660
HS fraction there, quenched: 0.795
electronic entropy only, T retained: 4449 K
electronic entropy only, T quenched: 1642 K
electronic entropy only, ratio: 0.3691
LS entropy with spin-orbit at 300 K: 7.490 J/(mol K)
T_half with spin-orbit, fixed dH: 285.3 K
T_half with spin-orbit, fixed barycentre: 347.7 K
shift at fixed barycentre: +37.6 K
half the spin-orbit splitting: 3.59 kJ/mol
effective modes: 9
mode wavenumber, LS and HS: 350, 177.9 cm^-1
T_half quenched, vibrational model: 276.7 K
shift, vibrational model: -33.4 K
sextet zero-field parameter D: 1.0 cm^-1
entropy lost to zero-field splitting: 5.6e-04 J/(mol K)
```
